**Thermal factor of a breakdown constriction**

For a transmission $D_0e^{a\varepsilon}$, with $\varepsilon$ measured from the chemical potential, the linear conductance is $G(T)=G(0)\,\pi s/\sin(\pi s)$, where $s=akT<1$ and $G(0)=(2e^2/h)D_0$. The program asserts this closed form against quadrature of the thermal integral, with a largest relative error of 2.2e-09, and asserts the linear growth of the integral with its upper limit at $s=1$. It also asserts the finite-bias current against the Landauer integral, the parabolic-barrier transmission against a numerical solution of the Schrödinger equation, and the activated law at $s=1.5$. Further assertions cover the WKB slope, the low-temperature series, the peak energy and the low-temperature shift of the chemical potential. For a rough soft-breakdown path in SiO$_2$, treated in WKB without the matching to the electrodes, the output gives $G(0)$ of about 61 nS and thermal factors of 1.12 at 300 K and 1.24 at 400 K. It also shows that the shift of the chemical potential in the silicon removes more than half of the thermal rise at these temperatures, and that a trial drift of the barrier of 0.1 meV/K changes the conductance by more than the thermal factor does. At 900 K the formula gives 4.1 and the saturating barrier 3.3, so $s<1$ alone does not guarantee accuracy.

## Numerical verification

```python
"""
Result under test: a constriction with transmission D(e) = D0*exp(a*e), with e the
energy from the chemical potential, has the linear conductance
    G(T) = G(0) * pi*s/sin(pi*s),   s = a*k*T,   0 < s < 1,   G(0) = (2 e^2/h)*D0.
Symbols: a = logarithmic slope of the transmission (1/eV), k = Boltzmann constant,
T = temperature, height = barrier top above the chemical potential (eV),
width = barrier width at the chemical potential (nm), x = e/(k*T).
Example: rough soft-breakdown path in thin SiO2 between n+ silicon electrodes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

K_EV = const.k / const.e
HBARC = const.hbar * const.c / const.e * 1e9          # eV nm
MC2 = const.m_e * const.c**2 / const.e                # eV
G_QUANTUM = 2 * const.e**2 / const.h                  # S


def thermal_factor(s):
    return np.pi * s / np.sin(np.pi * s)


def thermal_average(log_transmission, lower=-400.0, upper=400.0):
    """Quadrature of transmission times -df/dx over x = e/(kT)."""
    x = np.linspace(lower, upper, 40001)
    log_weight = -np.abs(x) - 2 * np.log1p(np.exp(-np.abs(x)))
    return trapezoid(np.exp(log_transmission(x) + log_weight), x)


# --- thermal integral against the closed form
worst = 0.0
for s in (0.05, 0.3, 0.5, 0.8, 0.95):
    numeric = thermal_average(lambda x: s * x)
    worst = max(worst, abs(numeric / thermal_factor(s) - 1))
assert worst < 1e-7

# --- low-temperature series against quadrature
s = 0.05
series = 1 + np.pi**2 * s**2 / 6 + 7 * np.pi**4 * s**4 / 360
assert abs(thermal_average(lambda x: s * x) - series) < 1e-6

# --- at s = 1 the integral grows linearly with its upper limit
growth = (thermal_average(lambda x: x, upper=60.0)
          - thermal_average(lambda x: x, upper=40.0))
assert abs(growth - 20) < 1e-3

# --- saturating transmission, s > 1: activated conductance
s_hot, a_height = 1.5, 30.0
hot_numeric = thermal_average(lambda x: -np.logaddexp(0, a_height - s_hot * x))
hot_formula = np.exp(-a_height / s_hot) * thermal_factor(1 / s_hot)
hot_error = abs(hot_numeric / hot_formula - 1)
assert hot_error < 3e-4        # next tunnelling term is of order exp(-10)

# --- parabolic barrier: integrate psi'' + (y^2 + 2*q)*psi = 0, q = (E-top)/(hbar*omega)
def parabolic_transmission(q, far=15.0):
    k_far = np.sqrt(far**2 + 2 * q)
    slope_right = 1j * k_far - far / (2 * k_far**2)
    psi0 = 1 / np.sqrt(k_far)
    start = np.array([psi0, slope_right * psi0], dtype=complex)
    sol = solve_ivp(lambda y, p: [p[1], -(y**2 + 2 * q) * p[0]], (far, -far),
                    start, method="DOP853", rtol=1e-10, atol=1e-12)
    psi, dpsi = sol.y[:, -1]
    log_slope = far / (2 * k_far**2)                  # -k'/(2k) on the left side
    incident = (dpsi - (-1j * k_far + log_slope) * psi) / (2j * k_far)
    return 1 / abs(incident * np.sqrt(k_far))**2


barrier_error = 0.0
for q in (-0.8, -0.3, 0.2):
    exact = 1 / (1 + np.exp(-2 * np.pi * q))
    barrier_error = max(barrier_error, abs(parabolic_transmission(q) / exact - 1))
assert barrier_error < 2e-4    # asymptotic waves are matched at finite distance

# --- example parameters
height, width, mass = 0.7, 1.5, 0.5
a = np.pi * width * np.sqrt(mass * MC2 / (2 * height)) / HBARC
hbar_omega = 2 * np.pi / a
D0 = np.exp(-a * height)
G_zero = G_QUANTUM * D0


def wkb_exponent(energy):
    turn = 0.5 * width * np.sqrt(1 - energy / height)

    def kappa(z):
        excess = height * (1 - (2 * z / width)**2) - energy
        return np.sqrt(2 * mass * MC2 * max(excess, 0.0)) / HBARC
    return 2 * quad(kappa, -turn, turn, limit=200)[0]


assert abs(wkb_exponent(0.0) / (a * height) - 1) < 1e-6
assert abs((wkb_exponent(-0.1) - wkb_exponent(0.1)) / (0.2 * a) - 1) < 1e-5


# --- finite-bias current from the Landauer integral
def current(voltage, temperature):
    kt = K_EV * temperature
    e = np.linspace(-4, 4, 80001)
    window = expit((voltage / 2 - e) / kt) - expit((-voltage / 2 - e) / kt)
    return G_zero * trapezoid(np.exp(a * e) * window, e)


def bias_factor(voltage):
    u = a * voltage / 2
    return np.sinh(u) / u


for temperature in (300.0, 400.0):
    F = thermal_factor(a * K_EV * temperature)
    for voltage in (1e-3, 0.05, 0.3):
        predicted = G_zero * F * voltage * bias_factor(voltage)
        assert abs(current(voltage, temperature) / predicted - 1) < 1e-6
    slope = current(1e-3, temperature) / 1e-3
    assert abs(slope / (G_zero * F) - 1) < 1e-4
cold = current(1e-3, 2.0) / 1e-3
assert abs(cold / G_zero - 1) < 1e-4

# --- energy at which the current density per energy peaks
s = a * K_EV * 300
peak = minimize_scalar(lambda x: -(s * x - 2 * np.log(np.cosh(x / 2))),
                       bounds=(-5, 5), method="bounded", options={"xatol": 1e-9}).x
assert abs(peak - 2 * np.arctanh(s)) < 1e-5

# --- fall of the chemical potential in n+ silicon at fixed electron density
fermi_energy, dos_mass = 0.10, 1.08
density = (2 * dos_mass * MC2 * fermi_energy)**1.5 / (3 * np.pi**2 * HBARC**3) * 1e21
root_energy = np.linspace(0, 1.6, 8001)


def fermi_shift(temperature):
    kt = K_EV * temperature

    def surplus(mu):
        filled = 2 * root_energy**2 * expit((mu - root_energy**2) / kt)
        return trapezoid(filled, root_energy) - 2 / 3 * fermi_energy**1.5
    return brentq(surplus, -0.3, 0.2, xtol=1e-13) - fermi_energy


sommerfeld = -np.pi**2 / 12 * (K_EV * 100)**2 / fermi_energy
assert abs(fermi_shift(100.0) / sommerfeld - 1) < 0.02   # next order is about 1 %


def saturating_ratio(temperature):
    """G(T)/G(0) with the full transmission of the parabolic barrier."""
    s_local = a * K_EV * temperature
    return thermal_average(lambda x: np.logaddexp(0, a * height)
                           - np.logaddexp(0, a * height - s_local * x))


print(f"barrier height {height} eV, width {width} nm, mass {mass} m_e")
print(f"parabola quantum hbar*omega = {hbar_omega:.4f} eV")
print(f"slope a = {a:.3f} 1/eV = {a * const.physical_constants['Hartree energy in eV'][0]:.1f} 1/hartree")
print(f"a*height = {a * height:.3f}, D0 = {D0:.3e}")
print(f"2e^2/h = {G_QUANTUM * 1e6:.3f} uS, G(0) = {G_zero * 1e9:.2f} nS")
print(f"temperature where a*k*T = 1: {1 / (a * K_EV):.0f} K")
for temperature in (77, 200, 300, 400):
    s = a * K_EV * temperature
    F = thermal_factor(s)
    print(f"T={temperature} K: kT={K_EV * temperature * 1e3:.2f} meV, akT={s:.4f}, "
          f"F={F:.4f}, 1+(pi akT)^2/6={1 + (np.pi * s)**2 / 6:.4f}, "
          f"G={G_zero * F * 1e9:.2f} nS")

read_voltage, drift = 0.05, 1e-4
print(f"n+ Si: Fermi energy {fermi_energy} eV, DOS mass {dos_mass} m_e, "
      f"density {density:.2e} cm^-3")
for temperature in (300, 400):
    kt = K_EV * temperature
    s = a * kt
    F = thermal_factor(s)
    saturation = saturating_ratio(temperature) / F - 1
    edge = thermal_average(lambda x: s * x, lower=-fermi_energy / kt) / F - 1
    shape = thermal_average(lambda x: 2 * a * height * (
        1 - np.sqrt(1 - np.minimum(x * kt / height, 1)))) / F - 1
    shift = fermi_shift(temperature)
    low_mass, high_mass = (thermal_factor(s * np.sqrt(r)) for r in (0.8, 1.2))
    print(f"Neglected effects at {temperature} K:")
    print(f"  peak energy of current: {2e3 * kt * np.arctanh(s):.1f} meV")
    print(f"  saturation of transmission: {100 * saturation:+.2f} %")
    print(f"  states lost below silicon band edge, transmission above it unchanged: {100 * edge:+.2f} %")
    print(f"  rectangular barrier, same height and a, WKB without prefactor: {100 * shape:+.2f} %")
    print(f"  chemical potential shift {shift * 1e3:.2f} meV: factor {np.exp(a * shift):.4f}, "
          f"times F = {F * np.exp(a * shift):.4f}")
    print(f"  trial barrier drop {drift * 1e3:.1f} meV/K from 0 K: "
          f"factor {np.exp(a * drift * temperature):.4f}")
    print(f"  barrier drop that would mimic F: {np.log(F) / a * 1e3:.2f} meV")
    print(f"  F for mass -20 % / +20 %: {low_mass:.4f} / {high_mass:.4f}")
print(f"bias factor at {read_voltage * 1e3:.0f} mV: {bias_factor(read_voltage):.4f}")

hot = 900.0
hot_s = a * K_EV * hot
full_hot = saturating_ratio(hot)
assert full_hot < 0.9 * thermal_factor(hot_s)
print(f"{hot:.0f} K test: akT={hot_s:.4f}, (1/kT-a)*height="
      f"{(1 / (K_EV * hot) - a) * height:.2f}")
print(f"  F={thermal_factor(hot_s):.3f}, saturating barrier gives {full_hot:.3f}")
print(f"largest relative error of thermal integral: {worst:.1e}")
print(f"relative error of parabolic transmission: {barrier_error:.1e}")
print(f"activated law at akT={s_hot}, a*height={a_height:.0f}: error {hot_error:.1e}")
print("ALL CHECKS PASSED")
```

Output:

```
barrier height 0.7 eV, width 1.5 nm, mass 0.5 m_e
parabola quantum hbar*omega = 0.6159 eV
slope a = 10.202 1/eV = 277.6 1/hartree
a*height = 7.141, D0 = 7.916e-04
2e^2/h = 77.481 uS, G(0) = 61.34 nS
temperature where a*k*T = 1: 1137 K
T=77 K: kT=6.64 meV, akT=0.0677, F=1.0076, 1+(pi akT)^2/6=1.0075, G=61.80 nS
T=200 K: kT=17.23 meV, akT=0.1758, F=1.0527, 1+(pi akT)^2/6=1.0509, G=64.57 nS
T=300 K: kT=25.85 meV, akT=0.2637, F=1.1243, 1+(pi akT)^2/6=1.1144, G=68.96 nS
T=400 K: kT=34.47 meV, akT=0.3517, F=1.2366, 1+(pi akT)^2/6=1.2034, G=75.85 nS
n+ Si: Fermi energy 0.1 eV, DOS mass 1.08 m_e, density 1.61e+20 cm^-3
Neglected effects at 300 K:
  peak energy of current: 14.0 meV
  saturation of transmission: -0.04 %
  states lost below silicon band edge, transmission above it unchanged: -0.52 %
  rectangular barrier, same height and a, WKB without prefactor: +1.25 %
  chemical potential shift -6.17 meV: factor 0.9390, times F = 1.0557
  trial barrier drop 0.1 meV/K from 0 K: factor 1.3581
  barrier drop that would mimic F: 11.48 meV
  F for mass -20 % / +20 %: 1.0978 / 1.1518
Neglected effects at 400 K:
  peak energy of current: 25.3 meV
  saturation of transmission: -0.10 %
  states lost below silicon band edge, transmission above it unchanged: -1.11 %
  rectangular barrier, same height and a, WKB without prefactor: +3.48 %
  chemical potential shift -11.56 meV: factor 0.8887, times F = 1.0990
  trial barrier drop 0.1 meV/K from 0 K: factor 1.5039
  barrier drop that would mimic F: 20.82 meV
  F for mass -20 % / +20 %: 1.1834 / 1.2934
bias factor at 50 mV: 1.0109
900 K test: akT=0.7912, (1/kT-a)*height=1.88
  F=4.076, saturating barrier gives 3.264
largest relative error of thermal integral: 2.2e-09
relative error of parabolic transmission: 1.0e-05
activated law at akT=1.5, a*height=30: error 8.8e-05
ALL CHECKS PASSED
```
